\section*{Threshold fluctuations from independent metal-gate grains and their area scaling}

\section{What scaling fixes}

Consider a polycrystalline metal gate, in which grains of different orientation have different work functions. We want the standard deviation $\sigma_{V_T}$ of the threshold voltage among transistors that differ only in their grains. The gate has length $L$ (source to drain), width $W$ and area $A=LW$. The work function has standard deviation $s$, an energy, and the mean grain area is $\bar a$.

Suppose that the threshold follows the area average of the work function. Divide a large gate into $M$ equal blocks, each much larger than a grain. The gate average is the mean of the $M$ block averages. These are nearly independent, because few grains straddle a block boundary. The variance of a mean of $M$ independent, equally distributed quantities is $1/M$ times that of one, so the variance $v$ obeys
\begin{equation}
v(MA_0)=\frac{v(A_0)}{M}\quad\Longrightarrow\quad v(A)=\frac{C}{A}.
\end{equation}
The constant $C$ is a squared voltage times an area. A linear average makes $\sigma_{V_T}$ proportional to $s/q$, with $q$ the elementary charge, and the available area is $\bar a$. Hence
\begin{equation}
\sigma_{V_T}=\text{number}\times\frac{s}{q}\sqrt{\frac{\bar a}{A}} .
\end{equation}
It remains to justify the area average, find the number, and see where the argument fails.

\section{Why the threshold follows the area average}

Take an n-channel device at small drain bias and define threshold by a fixed channel conductance $G$. Raising the work function uniformly by $\delta\phi$ raises the flat-band voltage by $\delta\phi/q$, so the gate voltage must rise by the same amount to restore the channel. A larger work function therefore means a larger $V_T$.

For a non-uniform gate, let $g(\mathbf r)$ be the sheet conductance and $v(\mathbf r)$ the potential driving the current, with $\nabla\cdot(g\nabla v)=0$. For a source-drain voltage $V$ the dissipated power is
\begin{equation}
GV^2=\int g|\nabla v|^2\,dA .
\end{equation}
Vary $g$ at fixed $V$:
\begin{equation}
V^2\delta G=\int\delta g\,|\nabla v|^2dA+2\int g\nabla v\cdot\nabla\delta v\,dA .
\end{equation}
Integrated by parts, the last term vanishes: $\delta v=0$ at the contacts, no current crosses the sides, and $\nabla\cdot(g\nabla v)=0$ inside. In a uniform channel $|\nabla v|=V/L$ and $G=gW/L$, so
\begin{equation}
\frac{\delta G}{G}=\frac{1}{L^2}\frac{L}{gW}\int\delta g\,dA=\frac1A\int\frac{\delta g}{g}\,dA .
\label{eq:G}
\end{equation}
Every area element has equal weight.

The gate stack smooths the work-function pattern before it reaches the channel. Write the smoothed pattern as $\delta\phi_s=K*\delta\phi$. The kernel $K$ has unit integral, because a uniform $\delta\phi$ must act as a gate-voltage change. With $\beta=\partial\ln g/\partial V_G$, we have $\delta g/g=-\beta\,\delta\phi_s/q$. A gate-voltage change $\delta V_T$ adds $\beta\,\delta V_T$, and restoring $G$ requires
\begin{equation}
\delta V_T=\frac{1}{qA}\int\delta\phi_s\,dA=\frac{1}{qA}\int\delta\phi\,dA .
\label{eq:mean}
\end{equation}
The second equality neglects smoothing across the gate edges; it is exact for mirror boundaries. The derivation is first order and needs $\beta|\delta\phi_s|/q\ll1$. The example below does not meet this condition well, and the error is calculated there.

\section{Variance for a given grain map}

Let grain $i$ cover a fraction $f_i$ of the gate, with $\sum_i f_i=1$, and have work-function deviation $\delta\phi_i$. The deviations have zero mean and variance $s^2$, and are independent of one another and of the grain geometry. Then $\delta V_T=\sum_i f_i\delta\phi_i/q$ and
\begin{align}
\mathrm{Var}(V_T\,|\,\text{map})&=\frac1{q^2}\sum_{i,j}f_if_j\langle\delta\phi_i\delta\phi_j\rangle\nonumber\\
&=\frac{s^2}{q^2}\sum_i f_i^2 ,
\label{eq:map}
\end{align}
since independence removes the terms with $i\ne j$. For $N$ equal grains $f_i=1/N$, and $\sigma_{V_T}=s/(q\sqrt N)$. For unequal grains the Cauchy inequality $1=(\sum f_i)^2\le N\sum f_i^2$ shows that the variance is larger at the same $N$: big grains dominate the average.

For two orientations with work-function difference $D$ and probabilities $P$ and $1-P$, the deviations from the mean are $(1-P)D$ and $-PD$. Thus
\begin{equation}
s^2=P(1-P)^2D^2+(1-P)P^2D^2=P(1-P)D^2 .
\end{equation}

\section{Average over grain maps}

Each transistor has its own map. The total variance is the mean of the conditional variance plus the variance of the conditional mean. The latter is zero, because the mean of $\delta V_T$ is zero for every map. We therefore average $\sum f_i^2$. Written as a double integral,
\begin{equation}
\sum_i f_i^2=\frac1{A^2}\int\!\!\int \chi(\mathbf r,\mathbf r')\,dA\,dA',
\end{equation}
where $\chi=1$ if both points lie in the same grain and $0$ otherwise. For a statistically homogeneous film the average of $\chi$ is a function $p(\mathbf u)$ of the separation $\mathbf u=\mathbf r'-\mathbf r$. The starting points $\mathbf r$ for which both ends lie in the gate fill an area $(L-|u_x|)(W-|u_y|)$. Hence
\begin{equation}
\sigma_{V_T}^2=\frac{s^2}{q^2A}\int p(\mathbf u)\Bigl(1-\frac{|u_x|}{L}\Bigr)\Bigl(1-\frac{|u_y|}{W}\Bigr)d^2u,
\label{eq:two}
\end{equation}
over $|u_x|<L$, $|u_y|<W$.

\subsection{Large gate}

If $p$ has a finite integral, both brackets tend to 1 wherever $p$ matters, and the integral tends to $a_{\rm eff}=\int p\,d^2u$. This is the mean area of the grain that covers a randomly chosen point. A point lands in a grain with probability proportional to its area $a$, so
\begin{equation}
a_{\rm eff}=\frac{\langle a\cdot a\rangle}{\langle a\rangle}=\frac{\langle a^2\rangle}{\langle a\rangle},
\end{equation}
with averages over grains. The result is
\begin{equation}
\boxed{\;\sigma_{V_T}\simeq\frac sq\sqrt{\frac{a_{\rm eff}}{A}}\;}
\label{eq:law}
\end{equation}
The unknown number of the first section is $\sqrt{a_{\rm eff}/\bar a}$, which measures the spread of grain sizes. The brackets in (\ref{eq:two}) never exceed 1, so within this model (\ref{eq:law}) is an upper bound.

\subsection{First correction from the edges}

Let $p$ be isotropic and negligible beyond the gate dimensions. Define $r_1$ and $r_2$ as the means of $r$ and $r^2$ weighted by $p$, with $r=|\mathbf u|$. The angular averages are $\langle|\cos\theta|\rangle=2/\pi$ and $\langle|\cos\theta\sin\theta|\rangle=\tfrac12\langle|\sin2\theta|\rangle=1/\pi$. Multiplying out the brackets in (\ref{eq:two}) gives
\begin{equation}
\sigma_{V_T}^2=\frac{s^2a_{\rm eff}}{q^2A}\Bigl[1-\frac{2r_1}{\pi}\Bigl(\frac1L+\frac1W\Bigr)+\frac{r_2}{\pi A}\Bigr].
\label{eq:edge}
\end{equation}
The leading correction is negative: grains cut by the edge contribute smaller pieces, so the gate samples more independent values than $A/a_{\rm eff}$.

\subsection{Small and narrow gates}

When both $L$ and $W$ are far below the grain size, $p\simeq1$ in (\ref{eq:two}). Each bracket integrates to $L$ or $W$, so $\sigma_{V_T}\to s/q$. One grain covers the gate, and shrinking it further changes nothing.

When $W$ alone is far below the grain size, $p(\mathbf u)\simeq p(u_x,0)$. The $u_y$ integral gives $W$, which cancels the $W$ in $A$:
\begin{equation}
\sigma_{V_T}^2\simeq\frac{s^2}{q^2L}\int_{-L}^{L}p(u_x,0)\Bigl(1-\frac{|u_x|}L\Bigr)du_x .
\end{equation}
For $L$ much longer than a grain the variance falls as $1/L$ and no longer depends on $W$. The inverse-square-root area law thus needs both dimensions to be large, not just their product.

\section{Worked example}

\subsection{Grain statistics}

Consider a TiN gate with rough typical work functions of 4.6 and 4.4\,eV, with probabilities 0.6 and 0.4. Then
\begin{equation}
s=0.2\,\text{eV}\times\sqrt{0.6\times0.4}=98.0\ \text{meV}.
\end{equation}
Let the grains be Voronoi cells: nuclei are scattered at random with density $1/\bar a$, and each point belongs to the nearest nucleus. Two points a distance $r$ apart share the nucleus at $\mathbf x$ if no other nucleus is closer to either. The forbidden region is the union, of area $U$, of two discs centred on the points and passing through $\mathbf x$. For random nuclei it is empty with probability $e^{-U/\bar a}$, so
\begin{equation}
p(r)=\int\frac{d^2x}{\bar a}\,e^{-U(\mathbf x,r)/\bar a}.
\end{equation}
With $\bar a=25\,\text{nm}^2$, numerical quadrature gives $a_{\rm eff}=32.0\,\text{nm}^2$, $r_1=3.315$\,nm and $r_2=14.37\,\text{nm}^2$. The spread of cell sizes raises the variance by the factor $a_{\rm eff}/\bar a=1.28$.

\subsection{One gate}

For $L=30$\,nm and $W=60$\,nm, $A=1800\,\text{nm}^2$, or 72 mean grain areas. The large-gate law gives
\begin{equation}
\sigma_{V_T}=98.0\,\text{mV}\sqrt{\frac{32.01}{1800}}=13.07\ \text{mV}.
\end{equation}
The bracket in (\ref{eq:edge}) is
\begin{equation}
1-\frac{2(3.315)}{\pi}\Bigl(\frac1{30}+\frac1{60}\Bigr)+\frac{14.37}{1800\pi}=0.897,
\end{equation}
and $13.07\sqrt{0.897}=12.4$\,mV. The area coefficient is $\sigma_{V_T}\sqrt A=554$\,mV\,nm, or 0.554\,mV\,$\mu$m, in the large-gate limit.

\subsection{Several gates}

The table compares three values of $\sigma_{V_T}$ in mV. The simulation assigns each pixel of a periodic 600\,nm square to the nearest of 14\,400 random nuclei, draws the work functions 500 times, and cuts the square into gates.

\begin{center}
\begin{tabular}{cccc}
Gate (nm) & Simulated & Eq.~(\ref{eq:two}) & Eq.~(\ref{eq:law})\\
$5\times5$ & 66.3 & 66.1 & 110.9\\
$15\times15$ & 31.8 & 31.8 & 37.0\\
$30\times30$ & 17.1 & 17.2 & 18.5\\
$60\times60$ & 8.90 & 8.91 & 9.24\\
$120\times120$ & 4.50 & 4.54 & 4.62
\end{tabular}
\end{center}

At 5\,nm the law predicts 111\,mV, more than the 98\,mV spread of a single grain, which no average can exceed. The simulated slope of $\ln\sigma_{V_T}$ against $\ln A$ is $-0.335$ between 5 and 15\,nm and $-0.491$ between 60 and 120\,nm. The approach to $-1/2$ is gradual because the edge correction falls as the inverse gate dimension.

\section{How far the linear, uniform channel holds}

\subsection{Large fluctuations}

Place this gate on an undoped silicon-on-insulator transistor at 300\,K. The layers below the metal are 2.0\,nm HfO$_2$, 0.8\,nm SiO$_2$, 6\,nm Si and 25\,nm buried oxide on a grounded plane, with relative permittivities 20, 3.9, 11.7 and 3.9. The equivalent oxide thickness is $0.8+2.0\times3.9/20=1.19$\,nm. With the channel at the front silicon interface, the capacitive divider gives
\begin{equation}
n=1+\frac{(6/11.7+25/3.9)^{-1}}{3.9/1.19}=1.044 .
\end{equation}
Below threshold the carrier density varies as $\exp(qV_G/nkT)$, so $1/\beta=nkT/q=27.0$\,mV.

To find $\delta\phi_s$, solve Laplace's equation for each lateral wavenumber $k$, with potential and normal displacement continuous between layers. The ratio of interface to gate potential, multiplied by $n$, is the Fourier transform of $K$. With mirror boundaries at the gate edges, the local spread falls from 98 to 35.7\,mV. This still exceeds 27.0\,mV, so first-order theory is not assured. A channel confined to the front interface is an idealisation. The film takes only about 7\% of the potential between that interface and the grounded plane, which is of order $kT/q$ for a few tenths of a volt, so below threshold the carriers spread through the undoped film, where the pattern is smoother. At mid-film the local spread is about 25\,mV, and the nonlinear excess found below falls to roughly half. The front-interface figures are therefore on the high side.

The nonlinear error follows from a network of 1\,nm cells with $g\propto\exp(-\delta\phi_s/nkT)$. Kirchhoff's equations give $G$, and $\delta V_T=-(nkT/q)\ln(G/G_0)$, with $G_0$ the conductance without fluctuations. Over 400 simulated $30\times60$\,nm gates, the network spread is 15.3\,mV, against 13.5\,mV for the area averages of the same gates: 13\% more. (The 13.5\,mV lies above the 12.3\,mV found from all 500 draws because this is a small subset of them, and by chance an unusually high one: the standard error for 400 gates is about $12.3/\sqrt{800}=0.4$\,mV.) The correlation between network shift and area average is 0.94, so the average remains a good but imperfect predictor.

The network threshold is also lower than the area average by 2.4\,mV on average. Current can favour low-threshold paths side by side, which raises $G$; high-threshold regions in series lower it. The first effect prevails here because the gate is wider than it is long. With $L$ and $W$ exchanged the average shift changes sign, and for a square gate it is close to zero.

\subsection{The barrier near source and drain}

In a short device the contacts raise the channel potential near both ends. Balancing lateral flux in the film against flux to the gate gives
\begin{equation}
\epsilon_{\rm Si}t_{\rm Si}\psi''=\frac{\epsilon_{\rm ox}}{t_{\rm eq}}\psi,\qquad
\lambda=\sqrt{\frac{\epsilon_{\rm Si}}{\epsilon_{\rm ox}}t_{\rm Si}t_{\rm eq}}=4.63\ \text{nm},
\end{equation}
where $t_{\rm eq}$ is the equivalent oxide thickness. This estimate neglects the back gate and the variation of $\psi$ through the film. In a device this short the contact potential also reaches into the channel through the buried oxide, so part of the current may flow near the back of the film, where the gate has less control. The numbers below assume a channel at the front. For a rough contact-to-channel potential $\psi_c=0.4$\,V,
\begin{equation}
\psi(x)=\psi_c\frac{\cosh[(x-L/2)/\lambda]}{\cosh(L/2\lambda)},\qquad g_0(x)\propto e^{q\psi/kT}.
\end{equation}
The current per width is the same at every $x$, so $|\nabla v|\propto1/g_0$. Then $\delta g|\nabla v|^2\propto(\delta g/g_0)(1/g_0)$, and the equal weights of (\ref{eq:G}) give way to
\begin{equation}
\frac{\delta G}{G}=\frac1W\int w(x)\frac{\delta g}{g_0}\,dA,\qquad w(x)=\frac{1/g_0(x)}{\int_0^L dx'/g_0(x')} .
\end{equation}
The poorly conducting middle controls the threshold. To convert $\delta g/g_0$ into a threshold shift we keep the uniform $\beta$ and the smoothing kernel used above. This neglects the weaker gate control near the contacts, whose potentials are fixed. In (\ref{eq:two}), the factor $(1-|u_x|/L)/L$ becomes $\int w(x)w(x+u_x)\,dx$. If $w$ varies slowly across a grain, this is close to $\int w^2dx=1/L_{\rm act}$ wherever $p$ matters, and for large $W$
\begin{equation}
\sigma_{V_T}\simeq\frac sq\sqrt{\frac{a_{\rm eff}}{L_{\rm act}W}} .
\end{equation}
Here $L_{\rm act}=13.3$\,nm, less than half the gate length. This form gives $554/\sqrt{13.3\times60}=19.6$\,mV; the full integral, without stack smoothing, gives 18.2\,mV, which is 47\% above the uniform-channel value of 12.4\,mV. At fixed $L$ the variance still falls as $1/W$ for wide gates. In a long channel each contact raises the potential by more than $kT/q$ over a length of about $\lambda\ln(q\psi_c/kT)=12.7$\,nm, where $w$ is small. The dependence on $L$ therefore returns to $1/L$ when $L$ is much longer than the two end regions together, about 25\,nm in this estimate and more when the field through the buried oxide is included; $L\gg\lambda$ alone is too weak a condition.

The network with both the barrier and stack smoothing gives 17.7\,mV and an average shift of $-6.7$\,mV relative to the same channel without fluctuations. On the same 400 gates this spread is 31\% above that of the area averages. These gates have an unusually high spread of area averages, which the network spread shares only in part. Applying the ratio to the 12.3\,mV found from all draws gives 16\,mV and so overcorrects. For typical gates the value lies between 16 and 17.7\,mV, near 17\,mV, to be compared with the 18.2\,mV obtained without smoothing. The separate percentages should not be added, since smoothing, barrier and nonlinearity act together.

\section{Relation to real gates}

The parameters describe a thin-body silicon-on-insulator transistor with a fine-grained TiN gate. Grain sizes depend on deposition, film thickness and annealing; roughly 5 to 20\,nm is a reasonable range, so the chosen 5\,nm scale is at its small end. Doubling all grain dimensions quadruples $a_{\rm eff}$ and doubles the law's value to 26\,mV. The edge bracket becomes $1-0.211+0.010=0.799$, which reduces this to about 23\,mV. This is still a linear, uniform-channel estimate. The stack smooths larger grains less, so the nonlinear error is larger than the 13\% found for the smaller ones. For this short device with the smaller grains, unequal area weights matter too: without stack smoothing, the barrier raises the linear estimate from 12.4 to 18.2\,mV. Smoothing reduces this rise, because it spreads the influence of each grain along the channel. Correlated orientations, large drain bias and other sources of variability, such as interface charge and film-thickness variation, are not included. These values are therefore estimates of the grain contribution, not of the total spread of a manufactured transistor.
